# How line-edge roughness sets the variance of the averaged gate length

A gate line has two edges that run side by side across the channel width. Each edge wanders about its intended straight line, so the local gate length changes from point to point along the width. The aim is the variance of the length averaged over the width.

At each **Predict** prompt, cover the lines below it and write down your own next step before you read on.

## 1. Premises and conventions

Let $y$ run along the gate edges, from $0$ to the gate width $W$. Let $x$ run from the left edge to the right edge, and let $L_0$ be the intended gate length. The edge positions are

$$x_{\rm left}(y)=\ell(y),\qquad x_{\rm right}(y)=L_0+r(y).$$

Both displacements $\ell$ and $r$ count as positive in the same direction, $+x$. Angle brackets denote the mean over an ensemble of nominally identical gates. The premises are:

1. **Zero mean.** $\langle \ell(y)\rangle=\langle r(y)\rangle=0$.
2. **Equal, stationary edges.** Each edge has the autocovariance
$$C(u)=\Delta^2 e^{-|u|/\Lambda},$$
where $u$ is the separation of two points along the edge, $\Delta$ is the rms displacement of one edge and $\Lambda>0$ is the correlation length.
3. **Edge-edge correlation.** The cross-covariance has the same shape, $\langle \ell(y)\,r(y')\rangle=\rho\,C(y-y')$, with $-1\le\rho\le1$.
4. **Geometric average.** The averaged length is
$$\bar L=\frac1W\int_0^W\left[x_{\rm right}(y)-x_{\rm left}(y)\right]dy .$$

No Gaussian distribution is needed, because a variance involves second moments and the premises supply them. Since $C$ is continuous and finite, the integral in premise 4 exists in the mean-square sense, and means may be taken inside it.

## 2. From two edges to one fluctuating length

The deviation of the local length from $L_0$ is

$$\delta(y)=r(y)-\ell(y).$$

**Predict.** If the two edges move in perfect unison, $\rho=1$, what should the covariance of $\delta$ be? Which sign must the cross terms then carry?

Multiply out the product at two points:

$$\langle\delta(y)\delta(y')\rangle=\langle r r'\rangle+\langle \ell\ell'\rangle-\langle r\ell'\rangle-\langle \ell r'\rangle ,$$

where a prime marks a value taken at $y'$. Each of the first two terms equals $C(y-y')$ by premise 2. Each of the last two means equals $\rho\,C(y-y')$ by premise 3 and the evenness of $C$. Hence

$$\langle\delta(y)\delta(y')\rangle=2(1-\rho)\,C(y-y').$$

Three cases check the sign:

- For $\rho=1$ the covariance vanishes: the line wiggles, but its length stays at $L_0$.
- For $\rho=0$ the variances of the two edges add, giving $2\Delta^2$ at zero separation.
- For $\rho=-1$ the edges move oppositely. The length deviation is twice the displacement of one edge, and its variance is $4\Delta^2$.

The sign of $\rho$ depends on the convention of Section 1. If each displacement were counted positive outward from the line, $\ell$ would change sign, and the factor would read $2(1+\rho)$ in terms of the correlation so defined.

## 3. The spectrum of one edge

Define the spectrum, with wavenumber $k$ in radians per unit length, by

$$S(k)=\int_{-\infty}^{\infty}C(u)\,e^{-iku}\,du,\qquad C(u)=\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,S(k)\,e^{iku}.$$

**Predict.** $C$ is even. What does this do to the exponential in the first integral, and over what range must you then integrate?

The odd part of $e^{-iku}$ integrates to zero, and the even part gives twice the integral over positive $u$:

$$S(k)=2\Delta^2\int_0^\infty e^{-u/\Lambda}\cos(ku)\,du
=2\Delta^2\,{\rm Re}\,\frac{1}{1/\Lambda+ik}.$$

The real part follows on multiplying numerator and denominator by $1/\Lambda-ik$:

$$S(k)=2\Delta^2\,\frac{1/\Lambda}{1/\Lambda^2+k^2}=\frac{2\Delta^2\Lambda}{1+k^2\Lambda^2}.$$

This spectrum is positive at every $k$, so $C$ is an admissible covariance of a stationary process. It is also integrable, and $C$ is continuous, so the inverse transform holds as written.

The pair of correlated edges is admissible too. Take two independent zero-mean processes $s(y)$ and $t(y)$, each with covariance $C$, and set

$$r=\sqrt{\tfrac{1+\rho}{2}}\;s+\sqrt{\tfrac{1-\rho}{2}}\;t,\qquad
\ell=\sqrt{\tfrac{1+\rho}{2}}\;s-\sqrt{\tfrac{1-\rho}{2}}\;t .$$

The autocovariance of each edge is $\left[\tfrac{1+\rho}{2}+\tfrac{1-\rho}{2}\right]C=C$. The cross-covariance is $\left[\tfrac{1+\rho}{2}-\tfrac{1-\rho}{2}\right]C=\rho C$. Premises 2 and 3 are therefore compatible for every $\rho$ between $-1$ and $1$. In this construction the common part $s$ shifts the line sideways and cancels from $r-\ell$, while $t$ changes its length.

## 4. The variance as a double integral

By premise 1, $\langle\bar L\rangle=L_0$. The deviation of the averaged length is therefore

$$\bar L-L_0=\frac1W\int_0^W\delta(y)\,dy .$$

**Predict.** How do you square an integral so that a covariance at two points appears?

Write the square as a product of two integrals with separate variables, and take the mean inside:

$$\sigma_{\bar L}^2=\frac{1}{W^2}\int_0^W\!\!\int_0^W\langle\delta(y)\delta(y')\rangle\,dy\,dy'
=2(1-\rho)\Delta^2\,f,$$

$$f=\frac{1}{W^2}\int_0^W\!\!\int_0^W e^{-|y-y'|/\Lambda}\,dy\,dy'.$$

All effects of averaging now sit in the dimensionless factor $f$. Its integrand lies between $0$ and $1$, so $0<f\le1$: averaging cannot raise the variance above its local value $2(1-\rho)\Delta^2$.

## 5. From two integrals to one

The integrand depends on the separation $|y-y'|$ alone.

**Predict.** How much room is there in the interval for a pair of points with separation $u$? Guess the weight that $u$ receives.

The integrand is unchanged when $y$ and $y'$ are exchanged, so the square contributes twice the triangle $y'<y$. In that triangle set $u=y-y'$ and keep $y'$ as the second variable; the Jacobian is $1$. For fixed $u$, the condition $y=y'+u\le W$ lets $y'$ run from $0$ to $W-u$. The integral over $y'$ gives the length $W-u$, and

$$f=\frac{2}{W^2}\int_0^W (W-u)\,e^{-u/\Lambda}\,du .$$

The weight falls linearly with $u$: short separations fit into the gate in many positions, while the full separation $W$ fits in one.

## 6. Doing the integral

Let $w=W/\Lambda$ be the width in units of the correlation length. The two parts of the integral are

$$\int_0^W e^{-u/\Lambda}du=\Lambda\left(1-e^{-w}\right),$$

$$\int_0^W u\,e^{-u/\Lambda}du=\Lambda^2\left[1-(1+w)e^{-w}\right].$$

The second follows by integration by parts: the boundary term is $-\Lambda W e^{-w}=-\Lambda^2 w e^{-w}$, and the remaining integral is $\Lambda$ times the first one.

**Predict.** When you combine the parts, which exponential terms cancel?

Multiply the first part by $W=\Lambda w$ and subtract the second:

$$\int_0^W (W-u)e^{-u/\Lambda}du=\Lambda^2\left[w-we^{-w}-1+e^{-w}+we^{-w}\right].$$

The terms $\mp we^{-w}$ cancel, leaving $\Lambda^2[w-1+e^{-w}]$. With the prefactor $2/W^2$,

$$f=2\left(\frac{\Lambda}{W}\right)^2\left[\frac{W}{\Lambda}-1+e^{-W/\Lambda}\right].$$

The variance of the averaged gate length is therefore

$$\boxed{\;\sigma_{\bar L}^2=2(1-\rho)\Delta^2\cdot 2\left(\frac{\Lambda}{W}\right)^2\left[\frac{W}{\Lambda}-1+e^{-W/\Lambda}\right]\;}$$

It holds for any positive $W$ and $\Lambda$ under the four premises.

## 7. The same result seen through the spectrum

**Predict.** Averaging over a width is a filter. Should it pass long or short wavelengths of roughness?

Insert the inverse transform of $C$ into the double integral. The integrand is absolutely integrable, so the order of integration may be changed, and the integrals over $y$ and $y'$ separate into a factor and its complex conjugate:

$$\sigma_{\bar L}^2=2(1-\rho)\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,S(k)\,\left|\frac1W\int_0^W e^{iky}dy\right|^2 .$$

The inner integral is elementary:

$$\frac1W\int_0^W e^{iky}dy=\frac{e^{ikW}-1}{ikW}=e^{ikW/2}\,\frac{\sin(kW/2)}{kW/2}.$$

Its phase factor has modulus one, which gives

$$\sigma_{\bar L}^2=2(1-\rho)\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,\frac{2\Delta^2\Lambda}{1+k^2\Lambda^2}\left[\frac{\sin(kW/2)}{kW/2}\right]^2 .$$

The filter equals one at $k=0$ and is at most $4/(kW)^2$ elsewhere. Roughness with a wavelength much longer than $W$ passes, and roughness with a wavelength much shorter than $W$ is averaged away.

For a wide gate, substitute $v=kW/2$, so that $dk=2\,dv/W$:

$$\sigma_{\bar L}^2=\frac{2(1-\rho)}{W}\,\frac1\pi\int_{-\infty}^{\infty}S\!\left(\frac{2v}{W}\right)\frac{\sin^2 v}{v^2}\,dv .$$

As $W\to\infty$ at fixed $\Lambda$, $S(2v/W)$ tends to $S(0)$ at each $v$. Because $S$ never exceeds $S(0)$, dominated convergence allows the limit inside the integral. With $\int_{-\infty}^{\infty}(\sin^2v/v^2)\,dv=\pi$ and $S(0)=2\Delta^2\Lambda$,

$$\sigma_{\bar L}^2\to\frac{2(1-\rho)S(0)}{W}=\frac{4(1-\rho)\Delta^2\Lambda}{W}.$$

The arrow means that the ratio of the two sides tends to one. The wide-gate variance is thus set by the spectrum at zero wavenumber.

## 8. When does the variance fall as $1/W$?

**Narrow gate.** Expand the exponential for small $w$: $w-1+e^{-w}=w^2/2-w^3/6+\dots$. Then

$$f=1-\frac{w}{3}+\dots$$

The variance tends to the local value $2(1-\rho)\Delta^2$, because the whole width then moves together.

**Wide gate.** Separate the factor $2/w$ found in Section 7:

$$f=\frac2w\,g(w),\qquad g(w)=1-\frac{1-e^{-w}}{w}.$$

**Predict.** Does the simple law $f=2/w$ overestimate or underestimate the variance?

The subtracted term can be written as

$$\frac{1-e^{-w}}{w}=\int_0^1e^{-wt}\,dt ,$$

which is positive and decreases steadily from $1$ to $0$ as $w$ grows from $0$ to infinity. So $g$ rises steadily from $0$ to $1$, and the simple law overestimates the variance at every finite width. The ratio $g$ comes close to one when $w$ is large, and at no smaller width.

The local exponent of the fall gives a second view. Define

$$p=-\frac{d\ln\sigma_{\bar L}^2}{d\ln W}=-\frac{d\ln f}{d\ln w},$$

so that a pure $1/W$ law has $p=1$. Since $\ln f=\ln(2/w)+\ln g$, we have $p=1-w\,g'(w)/g(w)$. Differentiation gives $g'(w)=[1-(1+w)e^{-w}]/w^2$, and hence

$$p=1-\frac{1-(1+w)e^{-w}}{w-1+e^{-w}} .$$

For $w>0$ the numerator is positive because $e^w>1+w$, so $p<1$. As $w\to\infty$ the numerator tends to one while the denominator grows without bound, so $p\to1$. The $1/W$ law therefore belongs to the regime $W\gg\Lambda$.

## 9. Numerical illustration: an EUV-patterned gate

Consider a model gate patterned by EUV lithography, with correlation length $\Lambda=$ 10 nm and width $W=$ 40 nm. The rms displacement of each edge is assumed to be $\Delta=$ 1 nm, and the edge-edge correlation is assumed to be $\rho=$ 0.2. The results belong to this model gate.

**Predict.** The gate is several correlation lengths wide. Will doubling its width halve the variance?

1. The scaled width is $w=W/\Lambda=$ 4.00.
2. The local variance is $2(1-\rho)\Delta^2=$ 1.60 nm².
3. The averaging factor is $f=$ 0.377.
4. The product gives $\sigma_{\bar L}^2=$ 0.604 nm², and its square root is $\sigma_{\bar L}=$ 0.777 nm.

The wide-gate law would give a variance of 0.800 nm² and a standard deviation of 0.894 nm. It overestimates the variance by a factor of 1.33.

The local exponent at this width is $p=$ 0.699, below the value one of a pure $1/W$ law. If the width is doubled to 80.0 nm with all other parameters fixed, the variance becomes 0.350 nm². That is 0.580 of its former value, which is more than one half. For this gate, the standard deviation of the averaged length is **0.777 nm**.